Dear colleague,

How does the Kitaura–Morokuma polarisation energy of H⁻···Li⁺ respond if you double the distance, double the cation's charge, or enlarge the basis?

**Components.** Write the dimer's Fock and overlap matrices in the monomers' occupied and virtual orbitals, and zero selected blocks. Without intermolecular exchange, the diagonal blocks give the electrostatic energy ES; restoring the occupied–virtual blocks within each monomer adds the polarisation PL. Restoring instead exchange and the intermolecular occupied–occupied blocks adds EX. The intermolecular occupied–virtual blocks give the charge transfer CT. The remainder of the interaction energy is

$$\mathrm{MIX}=\Delta E-\mathrm{ES}-\mathrm{PL}-\mathrm{EX}-\mathrm{CT}.$$

**Model.** I use atomic units and restricted Hartree–Fock theory. Each ion has a doubly occupied hydrogenic 1s orbital: $a$, of exponent $\eta=11/16$, on H⁻ (A), and one of exponent $\zeta=Z-5/16$ on the cation B, of charge $q=Z-2$. B stays frozen at distance $R$ along $+z$, giving an electron the potential energy

$$V=-q/r_B-2(\zeta+1/r_B)e^{-2\zeta r_B}.$$

Put both A electrons in a normalised orbital $\phi$ from A's basis. With $(ij|kl)$ the repulsion between densities $ij$ and $kl$,

$$E[\phi]=2\langle\phi|-\tfrac12\nabla^2-1/r_A+V|\phi\rangle+(\phi\phi|\phi\phi),\qquad \mathrm{PL}=\min_\phi E[\phi]-E[a].$$

**Distance and charge.** Take $\phi\propto a+cp$ with $p=\eta za$, measuring $z$ from A. In isolated H⁻, the one-electron energy of $p$ exceeds that of $a$ by $\eta/2$, while $(aa|aa)=5\eta/8$, $(aa|pp)=7\eta/16$ and $(ap|ap)=7\eta/96$. To second order, mixing costs

$$c^2\,[\eta+2(aa|pp)+4(ap|ap)-2(aa|aa)]=\tfrac{11}{12}\eta c^2.$$

Since $\langle a|z|p\rangle=1/\eta$, the distant cation contributes $-4cq/(\eta R^2)$. Minimising over $c$ gives

$$\mathrm{PL}\to-\frac{\alpha q^2}{2R^4},\qquad \alpha=\frac{96}{11\eta^3},$$

a model polarisability of 26.9. Doubling $R$ should therefore shrink PL sixteenfold; substituting Be²⁺ should make it four times more negative.

**Basis.** Enlarging the basis cannot raise the minimum. Nothing keeps $\phi$ orthogonal to B's core, so a basis on A approaching completeness can reproduce a 1s orbital $b$, of exponent $\beta$, centred on B. Its energy in the well $V$,

$$\varepsilon(\beta)=\frac{\beta^2}{2}-Z\beta+\frac{2\beta\zeta(\beta^2+3\beta\zeta+\zeta^2)}{(\beta+\zeta)^3},$$

reaches −1.16 hartree for Li⁺. For two electrons, choose $\beta$ to minimise $2\varepsilon+5\beta/8$ and call that minimum $W$. Apart from terms decaying exponentially with $R$, $E[b]=W-2/R$ and $E[a]=-\eta^2-2q/R$, so

$$\mathrm{PL}\le W+\eta^2+\frac{2(q-1)}{R}.$$

For Li⁺, $W$ is −1.09 hartree. PL should therefore collapse below a negative bound that ignores $R$. The deeper well of Be²⁺ should lower the bound further.

**Calculation.** Start from Li⁺ at 10 bohr. The last column keeps the full $V$, minimising over $c$ in the small basis and evaluating $E[b]-E[a]$ for the bounds. Energies are in hartree.

| Basis on A | Change | Predicted PL | Calculated PL |
|---|---|---|---|
| $a,p$ | none | −0.00134 | −0.00137 |
| $a,p$ | $R$ doubled | −8.39 × 10⁻⁵ | −8.41 × 10⁻⁵ |
| $a,p$ | Be²⁺ | −0.00537 | −0.00555 |
| complete | none | ≤ −0.621 | ≤ −0.621 |
| complete | $R$ doubled | ≤ −0.621 | ≤ −0.621 |
| complete | Be²⁺ | ≤ −4.21 | ≤ −4.21 |

In the small basis, doubling the distance divides PL by 16.2 and doubling the charge multiplies it by 4.06. Completing the basis multiplies it by at least 454.

The orbital $b$ has overlap 0.92 with the filled Li⁺ core, a component that antisymmetry would exclude. Re-optimising isolated H⁻ cannot remove the long-range collapse: even without electron repulsion its energy is $-1$ hartree, above $W$. Because PL enters MIX with the opposite sign, the collapse cancels from $\Delta E$. But in the complete basis $R^4\,\mathrm{PL}$ diverges with $R$, so you cannot read a polarisability from it.